# What the plus one in the plus-one damage model counts: test program

```python
# Result under test: the "+1" of implant damage is the net excess of
# self-interstitials (I) over vacancies (V), not the number of Frenkel pairs.
# Closed crystal: surviving I per ion = substitutional fraction of the dopant.
# Absorbing surface: the time integral of D_I*I - D_V*V below the implant is
# dose*(ion_depth + pairs*shift), where shift is the mean forward displacement
# of pair interstitials relative to their vacancies.
# Lengths in nm, times in s, energies in eV, volume densities in nm^-3.
import numpy as np
import scipy.sparse as sp
from scipy.integrate import solve_ivp

rng = np.random.default_rng(12)

# ---------- number of pairs from random hard-sphere energy sharing ----------
threshold = 20.0
damage_energy = 10000.0
recoils_per_ion = 5
recoil_energy = damage_energy / recoils_per_ion


def cascade_pairs(energy):
    stack, displaced = [energy], 0
    while stack:
        e = stack.pop()
        if e < threshold:
            continue
        if e < 2 * threshold:
            displaced += 1
            continue
        transferred = e * rng.random()
        stack.extend((transferred, e - transferred))
    return displaced


samples = np.array([cascade_pairs(recoil_energy) for _ in range(2000)])
pairs_mc = recoils_per_ion * samples.mean()
pairs_error = recoils_per_ion * samples.std() / np.sqrt(len(samples))
pairs = damage_energy / (2 * threshold)
assert abs(pairs_mc - pairs) < 5 * pairs_error + 1e-9
assert pairs_error < 0.02 * pairs


# ---------- explicit atom counting on crystal sites ----------
def crystal_count(ions, pairs_per_ion, kick_probability):
    """Return self-interstitials and substitutional dopants, both per ion."""
    n_vac = ions * pairs_per_ion
    sites = np.ones(4 * n_vac, dtype=int)       # 1 host, 2 dopant, 0 empty
    empty = rng.choice(len(sites), n_vac, replace=False)
    sites[empty] = 0
    loose = np.concatenate((np.ones(n_vac, int), np.full(ions, 2)))
    rng.shuffle(loose)
    sites[empty] = loose[:n_vac]                # random recombination
    left = loose[n_vac:].copy()
    for j in np.flatnonzero(left == 2):
        if rng.random() < kick_probability:     # dopant kicks out a host atom
            target = rng.choice(np.flatnonzero(sites == 1))
            sites[target], left[j] = left[j], sites[target]
    return np.sum(left == 1) / ions, np.sum(sites == 2) / ions


count_cases = [(2, 0.0), (2, 0.5), (2, 1.0), (int(pairs), 1.0)]
count_results = []
for n_pairs, kick in count_cases:
    survivors, substitutional = crystal_count(300, n_pairs, kick)
    assert abs(survivors - substitutional) < 1e-12
    count_results.append((n_pairs, kick, survivors, substitutional))
assert count_results[0][2] < 0.9                # incomplete incorporation matters

# ---------- diffusion and recombination ----------
dose = 0.1
ion_depth, ion_width = 100.0, 25.0
damage_depth, damage_width = 80.0, 20.0
D_I, D_V = 1000.0, 300.0
capture_radius = 0.5
k_rec = 4 * np.pi * capture_radius * (D_I + D_V)
dx, length = 2.5, 400.0
n = int(round(length / dx))
x = dx * np.arange(1, n + 1)
marker_depth = 200.0
marker = int(round(marker_depth / dx)) - 1
t_end = 1.0e4


def gaussian(center, width):
    return np.exp(-0.5 * ((x - center) / width)**2) / (width * np.sqrt(2 * np.pi))


def simulate(n_pairs, extra_atom, shift, open_surface, trap=0.0, release=0.0):
    """State: I, V, stored I, then time integrals of D_I*I and D_V*V."""
    main = np.full(n, -2.0)
    main[-1] = -1.0
    if not open_surface:
        main[0] = -1.0
    lap = sp.diags([np.ones(n - 1), main, np.ones(n - 1)], [-1, 0, 1]) / dx**2
    rest = sp.csc_matrix((n + 2, n + 2))
    linear = sp.block_diag((D_I * lap, D_V * lap, rest)).tolil()
    if trap > 0:
        for j in range(n):
            linear[j, j] -= trap
            linear[j, 2 * n + j] += release
            linear[2 * n + j, j] += trap
            linear[2 * n + j, 2 * n + j] -= release
    linear[3 * n, marker] = D_I
    linear[3 * n + 1, n + marker] = D_V
    linear = linear.tocsc()

    def rate(t, y):
        out = linear @ y
        loss = k_rec * y[:n] * y[n:2 * n]
        out[:n] -= loss
        out[n:2 * n] -= loss
        return out

    def jacobian(t, y):
        by_i = sp.diags(-k_rec * y[n:2 * n])
        by_v = sp.diags(-k_rec * y[:n])
        block = sp.bmat([[by_i, by_v], [by_i, by_v]])
        return (linear + sp.block_diag((block, rest))).tocsc()

    start = np.zeros(3 * n + 2)
    start[:n] = dose * (n_pairs * gaussian(damage_depth + shift, damage_width)
                        + extra_atom * gaussian(ion_depth, ion_width))
    start[n:2 * n] = dose * n_pairs * gaussian(damage_depth, damage_width)
    sol = solve_ivp(rate, (0, t_end), start, method="BDF", jac=jacobian,
                    rtol=1e-6, atol=1e-10, dense_output=True)
    assert sol.success
    return sol


def per_ion(values):
    return values.sum() * dx / dose


# Closed crystal: survivors must not depend on the number of pairs.
closed_results = []
for n_pairs, extra in [(pairs, 1), (pairs / 10, 1), (1, 0)]:
    final = simulate(n_pairs, extra, 0.2, False).y[:, -1]
    closed_results.append((n_pairs, extra, per_ion(final[:n])))
    # small allowance for Gaussian tails cut off at the surface
    assert abs(closed_results[-1][2] - extra) < 0.01

# Absorbing surface: compare the simulated time integral with the moment law.
shifts = [0.0, 0.2, 0.4]
open_runs, open_results = {}, {}
for shift in shifts:
    sol = simulate(pairs, 1, shift, True)
    int_I, int_V = sol.y[3 * n, -1], sol.y[3 * n + 1, -1]
    predicted = dose * (ion_depth + pairs * shift)
    assert abs((int_I - int_V) / predicted - 1) < 2e-3
    assert abs(int_V) < 0.02 * int_I            # I alone drives the deep marker
    open_runs[shift] = sol
    open_results[shift] = (int_I, int_V, predicted)

# Reversible storage: later release, same time integral of D_I*I - D_V*V.
trap_rate, release_rate = 4.0, 1.0
stored = simulate(pairs, 1, 0.2, True, trap_rate, release_rate)
stored_I, stored_V = stored.y[3 * n, -1], stored.y[3 * n + 1, -1]
assert abs((stored_I - stored_V) / open_results[0.2][2] - 1) < 2e-3
assert abs(stored_V) < 0.02 * stored_I


def half_time(sol):
    history = sol.y[3 * n]
    return np.interp(0.5 * history[-1], history, sol.t)


half_free, half_stored = half_time(open_runs[0.2]), half_time(stored)
assert half_stored > 3 * half_free

# ---------- boron diffusion driven by the interstitials ----------
D_B_eq, I_eq = 1.0e-6, 1.0e-10


def boron_dt(factor):
    return D_B_eq * factor * dose * ion_depth / (D_I * I_eq)


# ---------- output ----------
print(f"damage energy {damage_energy:.0f} eV, threshold {threshold:.0f} eV")
print(f"recoils per ion {recoils_per_ion}, each {recoil_energy:.0f} eV")
print(f"pairs per ion: formula {pairs:.0f}, cascades {pairs_mc:.1f}"
      f" +/- {pairs_error:.1f}")
print("Crystal count, 300 ions:")
for n_pairs, kick, survivors, substitutional in count_results:
    print(f" pairs/ion {n_pairs}, kick-out probability {kick:.1f}:"
          f" self-I/ion {survivors:.4f}, substitutional {substitutional:.4f}")
print(f"dose {dose:.2f} nm^-2 = {dose * 1e14:.1e} cm^-2")
print(f"ion depth {ion_depth:.0f} nm, width {ion_width:.0f} nm")
print(f"damage depth {damage_depth:.0f} nm, width {damage_width:.0f} nm")
print(f"D_I {D_I:.0f} nm^2/s, D_V {D_V:.0f} nm^2/s")
print(f"capture radius {capture_radius:.1f} nm, k {k_rec:.0f} nm^3/s")
print(f"box {length:.0f} nm, marker {marker_depth:.0f} nm, end {t_end:.0f} s")
print("Closed crystal, final self-interstitials per ion:")
for n_pairs, extra, survivors in closed_results:
    print(f" pairs/ion {n_pairs:.0f}, extra atoms/ion {extra}: {survivors:.4f}")
print("Absorbing surface, defects per ion during recombination:")
for shift in (0.0, 0.2):
    for time in (0.0, 1e-3, 1e-2, 1e-1, 1.0, 10.0):
        y = open_runs[shift].sol(time)
        print(f" shift {shift:.1f} nm, t {time:g} s:"
              f" I {per_ion(y[:n]):.3f}, V {per_ion(y[n:2 * n]):.3f}")
print("Time integrals at the marker, in nm^-1:")
for shift in shifts:
    int_I, int_V, predicted = open_results[shift]
    print(f" shift {shift:.1f} nm: I part {int_I:.3f}, V part {int_V:.1e},"
          f" moment law {predicted:.3f}")
    print(f"  effective plus factor: simulation"
          f" {int_I / (dose * ion_depth):.3f},"
          f" formula {1 + pairs * shift / ion_depth:.3f}")
print(f"storage rate {trap_rate:.0f} s^-1, release {release_rate:.0f} s^-1,"
      f" shift 0.2 nm: I part {stored_I:.3f} nm^-1")
print(f"half of I part reached: free {half_free:.1f} s,"
      f" with storage {half_stored:.1f} s")
print(f"illustrative values: boron D* {D_B_eq:.1e} nm^2/s, equilibrium I {I_eq:.1e} nm^-3")
for label, factor in [("plus one", 1.0),
                      ("shift 0.2 nm", 1 + pairs * 0.2 / ion_depth),
                      ("all pair I mistaken for survivors and placed at the ion depth", pairs)]:
    value = boron_dt(factor)
    print(f" {label}: factor {factor:.1f}, integral {value:.0f} nm^2,"
          f" length {np.sqrt(2 * value):.1f} nm")
print("OK")
```

Printed output:

```
damage energy 10000 eV, threshold 20 eV
recoils per ion 5, each 2000 eV
pairs per ion: formula 250, cascades 250.5 +/- 0.3
Crystal count, 300 ions:
 pairs/ion 2, kick-out probability 0.0: self-I/ion 0.6633, substitutional 0.6633
 pairs/ion 2, kick-out probability 0.5: self-I/ion 0.8267, substitutional 0.8267
 pairs/ion 2, kick-out probability 1.0: self-I/ion 1.0000, substitutional 1.0000
 pairs/ion 250, kick-out probability 1.0: self-I/ion 1.0000, substitutional 1.0000
dose 0.10 nm^-2 = 1.0e+13 cm^-2
ion depth 100 nm, width 25 nm
damage depth 80 nm, width 20 nm
D_I 1000 nm^2/s, D_V 300 nm^2/s
capture radius 0.5 nm, k 8168 nm^3/s
box 400 nm, marker 200 nm, end 10000 s
Closed crystal, final self-interstitials per ion:
 pairs/ion 250, extra atoms/ion 1: 1.0004
 pairs/ion 25, extra atoms/ion 1: 1.0000
 pairs/ion 1, extra atoms/ion 0: 0.0000
Absorbing surface, defects per ion during recombination:
 shift 0.0 nm, t 0 s: I 250.990, V 249.990
 shift 0.0 nm, t 0.001 s: I 74.735, V 73.735
 shift 0.0 nm, t 0.01 s: I 13.430, V 12.437
 shift 0.0 nm, t 0.1 s: I 2.218, V 1.294
 shift 0.0 nm, t 1 s: I 0.888, V 0.038
 shift 0.0 nm, t 10 s: I 0.503, V 0.000
 shift 0.2 nm, t 0 s: I 250.990, V 249.990
 shift 0.2 nm, t 0.001 s: I 74.742, V 73.742
 shift 0.2 nm, t 0.01 s: I 13.476, V 12.482
 shift 0.2 nm, t 0.1 s: I 2.523, V 1.594
 shift 0.2 nm, t 1 s: I 1.260, V 0.305
 shift 0.2 nm, t 10 s: I 0.737, V 0.000
Time integrals at the marker, in nm^-1:
 shift 0.0 nm: I part 10.001, V part 1.2e-03, moment law 10.000
  effective plus factor: simulation 1.000, formula 1.000
 shift 0.2 nm: I part 15.001, V part 6.8e-04, moment law 15.000
  effective plus factor: simulation 1.500, formula 1.500
 shift 0.4 nm: I part 20.000, V part 4.9e-04, moment law 20.000
  effective plus factor: simulation 2.000, formula 2.000
storage rate 4 s^-1, release 1 s^-1, shift 0.2 nm: I part 15.016 nm^-1
half of I part reached: free 35.5 s, with storage 179.8 s
illustrative values: boron D* 1.0e-06 nm^2/s, equilibrium I 1.0e-10 nm^-3
 plus one: factor 1.0, integral 100 nm^2, length 14.1 nm
 shift 0.2 nm: factor 1.5, integral 150 nm^2, length 17.3 nm
 all pair I mistaken for survivors and placed at the ion depth: factor 250.0, integral 25000 nm^2, length 223.6 nm
OK
```
